# Mean thickness of an oxide film grown from Poisson-distributed seeds: a numerical check

```python
# Result under test: equal hemispheres of radius R on Poisson seeds of areal
# density n form a film of mean thickness
#     <h> = R - D(x)/sqrt(a),   a = pi*n,   x = R*sqrt(a),
# where D(x) = exp(-x^2) * integral_0^x exp(t^2) dt is Dawson's function.
# h is the height of the union of hemispheres; bare substrate has h = 0.
# Lengths are in nm and densities in nm^-2 unless a name says otherwise.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn
from scipy.stats import poisson

rng = np.random.default_rng(20241)
nm = constants.nano
nm_to_angstrom = nm / constants.angstrom

# Rough typical inputs for oxide deposition on a MoS2 surface
density_cm2 = 1.0e12
density = density_cm2 * (nm / constants.centi) ** 2
radius = 10.0
growth_per_cycle = 0.1
a = np.pi * density
x_main = radius * np.sqrt(a)


def mean_thickness(R, n):
    root = np.sqrt(np.pi * n)
    return R - dawsn(R * root) / root


def height_cdf(z, R, n):
    return np.exp(-np.pi * n * (R**2 - z**2))


def mean_square(R, n):
    return R**2 - (1 - np.exp(-np.pi * n * R**2)) / (np.pi * n)


def area_ratio(x):
    return 2 * x * dawsn(x)


# Scaled deficit by quadrature, without the library Dawson function
def deficit_quad(x):
    return quad(lambda t: np.exp(t * t - x * x), 0, x,
                epsabs=1e-13, epsrel=1e-12, limit=200)[0]


# Explicit sums over the number k of seeds within R of a substrate point
k = np.arange(1, 400)
for R in (2.0, 5.0, 10.0, 20.0):
    weights = poisson.pmf(k, a * R**2)
    mean_by_sum = R * np.sum(weights * k / (k + 0.5))
    inverse_by_sum = np.sum(weights * k / (k - 0.5)) / R
    assert abs(mean_by_sum / mean_thickness(R, density) - 1) < 1e-9
    inverse_formula = 2 * np.sqrt(a) * dawsn(R * np.sqrt(a))
    assert abs(inverse_by_sum / inverse_formula - 1) < 1e-9
for x in (0.1, 0.9, 2.0, 5.0):
    assert abs(deficit_quad(x) / dawsn(x) - 1) < 1e-9

# Limits: the tolerances allow for the next term of each expansion
x_small, x_large = 0.05, 12.0
isolated_ratio = (x_small - deficit_quad(x_small)) / (2 * x_small**3 / 3)
closed_ratio = deficit_quad(x_large) * 2 * x_large
assert abs(isolated_ratio - 1) < x_small**2
assert abs(closed_ratio - 1) < 1 / x_large**2

# Extrema located numerically and compared with the analytic conditions
x_deficit = brentq(lambda x: 2 * x * dawsn(x) - 1, 0.5, 1.5)
found = minimize_scalar(lambda x: -deficit_quad(x), bounds=(0.3, 2),
                        method="bounded")
assert abs(found.x - x_deficit) < 1e-3
x_rate = brentq(lambda x: dawsn(x) - x / (2 * x * x - 1), 1.1, 2.5)


def numerical_rate(x, step=1e-3):
    change = deficit_quad(x + step) - deficit_quad(x - step)
    return 1 - change / (2 * step)


found = minimize_scalar(lambda x: -numerical_rate(x), bounds=(0.8, 3),
                        method="bounded")
assert abs(found.x - x_rate) < 1e-3
assert abs(-found.fun - area_ratio(x_rate)) < 1e-5

# Variants used to size neglected effects
delay = 2.0          # radius grown while seeds are still appearing
flattening = 0.8     # lateral radius divided by height
spacing = 3.0        # smallest allowed distance between seeds
voltage = 1.0        # V
breakdown_MV_cm = 5.0
breakdown_field = breakdown_MV_cm * constants.mega / constants.centi  # V/m
breakdown_height = voltage / breakdown_field / nm
tunnel_height = 3.0


def delayed_cdf(z):
    low = max(z, radius - delay)
    excess = (radius**3 - low**3) / 3 - z**2 * (radius - low)
    return np.exp(-a * excess / delay)


delayed_mean = quad(lambda z: 1 - delayed_cdf(z), 0, radius,
                    points=[radius - delay])[0]
delayed_bare = delayed_cdf(0.0)
flat_root = flattening * np.sqrt(a)
flat_mean = radius - dawsn(radius * flat_root) / flat_root
flat_bare = np.exp(-(flattening * x_main) ** 2)

# Simulation: periodic maps, highest hemisphere taken over all seeds
box, grid_count, realizations = 120.0, 40, 400
grid = (np.arange(grid_count) + 0.5) * box / grid_count
small_radius, radius_step, samples_per_seed = 4.0, 0.2, 4


def wrap(difference):
    return difference - box * np.round(difference / box)


def height_map(distance2, R, lateral_scale=1.0):
    R = np.asarray(R).reshape(-1, 1, 1)
    inside = np.maximum(R**2 - distance2 / lateral_scale**2, 0)
    return np.sqrt(inside).max(axis=0)


records = []
for _ in range(realizations):
    count = rng.poisson(density * box**2)
    seeds = rng.random((count, 2)) * box
    dx2 = wrap(seeds[:, :1] - grid) ** 2
    dy2 = wrap(seeds[:, 1:] - grid) ** 2
    distance2 = dx2[:, :, None] + dy2[:, None, :]
    h = height_map(distance2, radius)
    h_small = height_map(distance2, small_radius)
    h_up = height_map(distance2, radius + radius_step)
    h_down = height_map(distance2, radius - radius_step)
    h_delay = height_map(distance2, radius - delay * rng.random(count))
    h_flat = height_map(distance2, radius, flattening)
    # Uniform random points on each hemisphere; keep those outside all others
    owner = np.tile(np.arange(count), samples_per_seed)
    z = radius * rng.random(owner.size)
    angle = 2 * np.pi * rng.random(owner.size)
    lateral = np.sqrt(radius**2 - z**2)
    px = seeds[owner, 0] + lateral * np.cos(angle)
    py = seeds[owner, 1] + lateral * np.sin(angle)
    d2 = (wrap(px[:, None] - seeds[:, 0]) ** 2
          + wrap(py[:, None] - seeds[:, 1]) ** 2 + z[:, None] ** 2)
    d2[np.arange(owner.size), owner] = np.inf
    exposed = np.sum(d2.min(axis=1) >= radius**2) / samples_per_seed
    records.append([
        h.mean(), h_small.mean(), (h**2).mean(), (h == 0).mean(),
        (h <= breakdown_height).mean(), (h <= 7.0).mean(),
        (h_up.mean() - h_down.mean()) / (2 * radius_step),
        2 * np.pi * radius**2 * exposed / box**2,
        h_delay.mean(), (h_delay == 0).mean(),
        h_flat.mean(), (h_flat == 0).mean()])
records = np.array(records)
simulated = records.mean(axis=0)
errors = records.std(axis=0, ddof=1) / np.sqrt(realizations)
predicted = np.array([
    mean_thickness(radius, density), mean_thickness(small_radius, density),
    mean_square(radius, density), height_cdf(0, radius, density),
    height_cdf(breakdown_height, radius, density),
    height_cdf(7.0, radius, density), area_ratio(x_main), area_ratio(x_main),
    delayed_mean, delayed_bare, flat_mean, flat_bare])
# Five standard errors: sampling noise is the only sizeable difference
assert np.all(np.abs(simulated - predicted) < 5 * errors), (
    simulated, predicted, errors)
assert errors[0] < 0.01 * simulated[0]


# Seeds added one at a time, refused when too close to an earlier seed
def spaced_film(minimum, repeats=60, side=240.0, points=4000):
    number = int(round(density * side**2))
    results = []
    for _ in range(repeats):
        seeds = np.empty((number, 2))
        placed = 0
        while placed < number:
            trial = rng.random(2) * side
            gap = seeds[:placed] - trial
            gap -= side * np.round(gap / side)
            if placed == 0 or (gap**2).sum(axis=1).min() >= minimum**2:
                seeds[placed] = trial
                placed += 1
        tree = cKDTree(seeds, boxsize=side)
        nearest = tree.query(rng.random((points, 2)) * side)[0]
        h = np.sqrt(np.maximum(radius**2 - nearest**2, 0))
        results.append([h.mean(), (h == 0).mean()])
    results = np.array(results)
    return results.mean(axis=0), results.std(axis=0, ddof=1) / np.sqrt(repeats)


control, control_error = spaced_film(0.0)
spaced, spaced_error = spaced_film(spacing)
mean_main = mean_thickness(radius, density)
bare_main = height_cdf(0, radius, density)
assert abs(control[0] - mean_main) < 5 * control_error[0]
assert spaced[0] > mean_main + 3 * spaced_error[0]
assert spaced[1] < bare_main - 3 * spaced_error[1]

# Equal areas of low and high density, in patches much wider than an island
patch_densities = (0.5 * density, 1.5 * density)
patch_mean = np.mean([mean_thickness(radius, n) for n in patch_densities])
patch_bare = np.mean([height_cdf(0, radius, n) for n in patch_densities])
assert patch_mean < mean_main and patch_bare > bare_main

deficit_main = radius - mean_main
roughness = np.sqrt(mean_square(radius, density) - mean_main**2)
plate_thickness = (1 - bare_main) / (2 * np.sqrt(a) * dawsn(x_main))
target_bare = 1e-6
closure_radius = np.sqrt(-np.log(target_bare) / a)

print(f"seed density: {density_cm2:.1e} cm^-2")
print(f"island radius: {radius:.1f} nm")
print(f"radius growth per cycle: {growth_per_cycle:.2f} nm")
print(f"cycles: {radius / growth_per_cycle:.0f}")
print(f"length 1/sqrt(pi n): {1 / np.sqrt(a):.4f} nm")
print(f"x: {x_main:.5f}; D(x): {dawsn(x_main):.5f}")
print(f"mean thickness: {mean_main:.4f} nm"
      f" = {mean_main * nm_to_angstrom:.3f} angstrom")
print(f"deficit: {deficit_main:.4f} nm"
      f" = {deficit_main * nm_to_angstrom:.3f} angstrom")
print(f"simulated mean: {simulated[0]:.3f} +/- {errors[0]:.3f} nm")
print(f"isolated-island estimate: {2 * a * radius**3 / 3:.3f} nm")
print(f"closed-film deficit estimate: {1 / (2 * a * radius):.3f} nm")
print(f"bare fraction: {100 * bare_main:.3f} %")
print(f"rms roughness, bare parts included: {roughness:.3f} nm")
print(f"d<h>/dR = exposed area ratio: {area_ratio(x_main):.4f}")
print(f"simulated d<h>/dR: {simulated[6]:.3f} +/- {errors[6]:.3f}")
print(f"simulated area ratio: {simulated[7]:.3f} +/- {errors[7]:.3f}")
print(f"mean growth per cycle: "
      f"{growth_per_cycle * area_ratio(x_main):.4f} nm")
print(f"mean over covered part: {mean_main / (1 - bare_main):.3f} nm")
print(f"local-plate thickness, covered part: {plate_thickness:.3f} nm")
print(f"largest deficit: x = {x_deficit:.4f}, D = {dawsn(x_deficit):.4f}")
print(f"  at R = {x_deficit / np.sqrt(a):.3f} nm,"
      f" deficit = {dawsn(x_deficit) / np.sqrt(a):.3f} nm")
print(f"largest d<h>/dR: x = {x_rate:.4f},"
      f" value = {area_ratio(x_rate):.4f}")
print(f"  at R = {x_rate / np.sqrt(a):.3f} nm")
print("R (nm), mean (nm), deficit (nm), bare (%), d<h>/dR:")
for R in (2.0, 5.0, 10.0, 15.0, 20.0):
    m = mean_thickness(R, density)
    print(f"  {R:.0f}, {m:.3f}, {R - m:.3f},"
          f" {100 * height_cdf(0, R, density):.5f},"
          f" {area_ratio(R * np.sqrt(a)):.4f}")
print(f"radius for bare fraction {target_bare:.0e}: {closure_radius:.2f} nm")
print(f"  mean there: {mean_thickness(closure_radius, density):.2f} nm")
print("Neglected effects: mean (nm), bare (%)")
print(f"  seed spacing >= {spacing:.0f} nm: {spaced[0]:.3f},"
      f" {100 * spaced[1]:.2f}")
print(f"    standard errors: {spaced_error[0]:.3f} nm,"
      f" {100 * spaced_error[1]:.2f} %")
print(f"  nucleation over first {delay:.0f} nm: {delayed_mean:.3f},"
      f" {100 * delayed_bare:.2f}")
print(f"  lateral/height {flattening:.1f}: {flat_mean:.3f},"
      f" {100 * flat_bare:.2f}")
print(f"  density patches 0.5n and 1.5n: {patch_mean:.3f},"
      f" {100 * patch_bare:.2f}")
print(f"voltage: {voltage:.1f} V; breakdown field:"
      f" {breakdown_MV_cm:.1f} MV/cm")
print(f"area thinner than breakdown height {breakdown_height:.1f} nm:"
      f" {100 * height_cdf(breakdown_height, radius, density):.2f} %")
print(f"area thinner than tunnelling height {tunnel_height:.1f} nm:"
      f" {100 * height_cdf(tunnel_height, radius, density):.2f} %")
print("finished without a failed check")
```

Running it gives:

```
seed density: 1.0e+12 cm^-2
island radius: 10.0 nm
radius growth per cycle: 0.10 nm
cycles: 100
length 1/sqrt(pi n): 5.6419 nm
x: 1.77245; D(x): 0.35369
mean thickness: 8.0045 nm = 80.045 angstrom
deficit: 1.9955 nm = 19.955 angstrom
simulated mean: 8.015 +/- 0.011 nm
isolated-island estimate: 20.944 nm
closed-film deficit estimate: 1.592 nm
bare fraction: 4.321 %
rms roughness, bare parts included: 2.339 nm
d<h>/dR = exposed area ratio: 1.2538
simulated d<h>/dR: 1.254 +/- 0.001
simulated area ratio: 1.260 +/- 0.005
mean growth per cycle: 0.1254 nm
mean over covered part: 8.366 nm
local-plate thickness, covered part: 7.631 nm
largest deficit: x = 0.9241, D = 0.5410
  at R = 5.214 nm, deficit = 3.053 nm
largest d<h>/dR: x = 1.5020, value = 1.2847
  at R = 8.474 nm
R (nm), mean (nm), deficit (nm), bare (%), d<h>/dR:
  2, 0.159, 1.841, 88.19114, 0.2313
  5, 1.952, 3.048, 45.59381, 0.9576
  10, 8.005, 1.995, 4.32139, 1.2538
  15, 13.836, 1.164, 0.08514, 1.0969
  20, 19.168, 0.832, 0.00035, 1.0459
radius for bare fraction 1e-06: 20.97 nm
  mean there: 20.18 nm
Neglected effects: mean (nm), bare (%)
  seed spacing >= 3 nm: 8.267, 2.79
    standard errors: 0.008 nm, 0.08 %
  nucleation over first 2 nm: 6.844, 7.77
  lateral/height 0.8: 6.816, 13.39
  density patches 0.5n and 1.5n: 7.405, 10.84
voltage: 1.0 V; breakdown field: 5.0 MV/cm
area thinner than breakdown height 2.0 nm: 4.90 %
area thinner than tunnelling height 3.0 nm: 5.73 %
finished without a failed check
```
